# The Brooks-Herring momentum-relaxation rate for a screened ionized dopant: verification in Python

```python
"""Brooks-Herring momentum-relaxation rate, Hartree atomic units.

Result under test, for V(r) = -Z exp(-q_s r)/(kappa r) and E = k^2/(2m):
    1/tau = 2 pi n m Z^2 F(b)/(kappa^2 k^3),
    F(b) = ln(1+b) - b/(1+b),   b = 4 k^2/q_s^2.
n: dopant density, m: effective mass, kappa: dielectric constant,
Z: dopant charge, q_s: inverse screening length, k: wave number.
Independent roads: quadrature of the golden rule, the collision integral
on a sphere, and phase shifts from the radial Schroedinger equation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

mass, kappa, charge = 0.25, 12.0, 1.0
density, thermal_energy = 1.5e-8, 1.0e-3
q_screen = np.sqrt(4 * np.pi * density / (kappa * thermal_energy))


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


def screening_function(b):
    return np.log1p(b) - b / (1 + b)


def potential_ft(q):
    return -4 * np.pi * charge / (kappa * (q**2 + q_screen**2))


def born_rate(k):
    b = 4 * k**2 / q_screen**2
    prefactor = 2 * np.pi * density * mass * charge**2 / (kappa**2 * k**3)
    return prefactor * screening_function(b)


def total_rate(k):
    top = 16 * np.pi * density * mass * k * charge**2
    return top / (kappa**2 * q_screen**2 * (q_screen**2 + 4 * k**2))


def golden_rule_rate(k, weighted):
    """Quadrature over u = 1 - cos(theta) on the energy shell."""
    def integrand(u):
        weight = u if weighted else 1.0
        return weight * potential_ft(k * np.sqrt(2 * u))**2
    cut = min(1.0, 5 * q_screen**2 / k**2)
    integral = (quad(integrand, 0, cut, limit=200)[0]
                + quad(integrand, cut, 2, limit=200)[0])
    return density * mass * k / (2 * np.pi) * integral


# --- Screening: Yukawa form, neutrality, and nondegenerate response ---
r, s = sp.symbols("r s", positive=True)
yukawa = sp.exp(-s * r) / r
laplacian = sp.diff(r**2 * sp.diff(yukawa, r), r) / r**2
assert sp.simplify(laplacian - s**2 * yukawa) == 0

cloud = quad(lambda x: 4 * np.pi * x * np.exp(-x), 0, 50)[0]
cloud *= density / thermal_energy * charge / (kappa * q_screen**2)
assert close(cloud, charge, 1e-7)


def fermi_density(eta):
    """Electron density at chemical potential eta*kT, both spins."""
    integral = quad(lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)),
                    0, 8, epsabs=1e-13, epsrel=1e-11)[0]
    return np.sqrt(2) * (mass * thermal_energy)**1.5 / np.pi**2 * integral


eta_0 = brentq(lambda e: fermi_density(e) / density - 1, -10, 2)
d_eta = 1e-3
response = (fermi_density(eta_0 + d_eta)
            - fermi_density(eta_0 - d_eta)) / (2 * d_eta * thermal_energy)
response_ratio = response / (density / thermal_energy)
assert 0.97 < response_ratio < 1.0

# --- Fourier transform from its radial integral ---
for q in (0.5 * q_screen, 2 * q_screen, 8 * q_screen):
    radial = quad(lambda x: -charge / kappa * np.exp(-q_screen * x),
                  0, 40 / q_screen, weight="sin", wvar=q, limit=400)[0]
    assert close(4 * np.pi / q * radial, potential_ft(q), 1e-6)

# --- Closed forms against golden-rule quadrature, and both limits ---
for k in (0.1 * q_screen, q_screen, 4 * q_screen, 15 * q_screen):
    assert close(golden_rule_rate(k, True), born_rate(k), 1e-6)
    assert close(golden_rule_rate(k, False), total_rate(k), 1e-6)

k_slow = 0.01 * q_screen
slow_limit = (16 * np.pi * density * mass * k_slow * charge**2
              / (kappa**2 * q_screen**4))
assert close(golden_rule_rate(k_slow, True), slow_limit, 2e-3)
k_fast = 50 * q_screen
fast_limit = (2 * np.pi * density * mass * charge**2
              / (kappa**2 * k_fast**3)
              * (np.log(4 * k_fast**2 / q_screen**2) - 1))
assert close(golden_rule_rate(k_fast, True), fast_limit, 1e-3)

# --- Collision integral acting on a cos(alpha) deviation ---
k_test = q_screen
nodes, weights = np.polynomial.legendre.leggauss(80)
phi = 2 * np.pi * np.arange(160) / 160
sine = np.sqrt(1 - nodes**2)
out_x = sine[:, None] * np.cos(phi)
out_z = nodes[:, None] * np.ones_like(phi)
for alpha in (0.4, 1.1, 2.3):
    cos_theta = np.sin(alpha) * out_x + np.cos(alpha) * out_z
    transfer = k_test * np.sqrt(np.maximum(2 - 2 * cos_theta, 0))
    change = potential_ft(transfer)**2 * (np.cos(alpha) - out_z)
    sphere = np.sum(weights[:, None] * change) * 2 * np.pi / 160
    decay = density * mass * k_test / (4 * np.pi**2) * sphere
    assert close(decay / np.cos(alpha), born_rate(k_test), 1e-6)


# --- Phase shifts; lengths in units of the screening length ---
def phase_shift_ratio(strength, k_scaled):
    """Transport cross section from phase shifts over its Born value.

    strength = m Z/(kappa q_s), positive for attraction.
    Numerov integration in ln(x), with u(x) = sqrt(x) y(ln x).
    """
    step = 4e-4
    x = np.exp(np.arange(np.log(1e-4), np.log(18.0), step))
    ell = np.arange(int(8 * k_scaled) + 12)
    local = -2 * strength * x * np.exp(-x) - (k_scaled * x)**2
    f = (ell + 0.5)**2 + local[:, None]
    damp = 1 - step**2 * f / 12
    coefficient = 2 + step**2 * f / damp
    first = x[:2, None]
    start = ((first / x[0])**(ell + 0.5)
             * (1 - strength * first / (ell + 1)))
    ratio = start[1] * damp[1] / (start[0] * damp[0])
    for row in range(1, len(x) - 1):
        ratio = coefficient[row] - 1 / ratio
    growth = ratio * damp[-2] / damp[-1] * np.sqrt(x[-1] / x[-2])
    za, zb = k_scaled * x[-2], k_scaled * x[-1]
    top = zb * spherical_jn(ell, zb) - growth * za * spherical_jn(ell, za)
    low = zb * spherical_yn(ell, zb) - growth * za * spherical_yn(ell, za)
    delta = np.arctan(top / low)
    terms = (ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2
    sigma = 4 * np.pi / k_scaled**2 * np.sum(terms)
    born = (2 * np.pi * strength**2 / k_scaled**4
            * screening_function(4 * k_scaled**2))
    return sigma / born


weak = {g: phase_shift_ratio(g, 1.0) for g in (0.01, -0.01, 0.02, -0.02)}
assert abs((weak[0.01] + weak[-0.01]) / 2 - 1) < 1e-3
odd_growth = (weak[0.02] - weak[-0.02]) / (weak[0.01] - weak[-0.01])
assert abs(odd_growth - 2) < 0.02
assert weak[0.01] > 1 > weak[-0.01]

coupling = mass * charge / (kappa * q_screen)
energies = (0.002, 0.004, 0.008)
comparison = []
for energy in energies:
    k = np.sqrt(2 * mass * energy)
    attractive = phase_shift_ratio(coupling, k / q_screen)
    repulsive = phase_shift_ratio(-coupling, k / q_screen)
    comparison.append((energy, k, attractive, repulsive))
worst = [max(abs(a - 1), abs(p - 1)) for _, _, a, p in comparison]
assert worst[0] > worst[1] > worst[2]

# --- Worked example and the SI form ---
energy = 0.004
k = np.sqrt(2 * mass * energy)
b = 4 * k**2 / q_screen**2
F = screening_function(b)
rate = born_rate(k)
all_rate = total_rate(k)
time_unit = const.physical_constants["atomic unit of time"][0]
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
rate_si = (density / bohr**3 * charge**2 * const.e**4 * F
           / (16 * np.pi * np.sqrt(2 * mass * const.m_e)
              * (kappa * const.epsilon_0)**2 * (energy * hartree)**1.5))
assert close(rate_si, rate / time_unit, 1e-6)

print(f"effective mass = {mass:.2f} electron masses")
print(f"dielectric constant = {kappa:.1f} (dimensionless)")
print(f"dopant charge Z = {charge:.0f} elementary charge")
print(f"dopant and electron density = {density:.2e} bohr^-3")
print(f"thermal energy = {thermal_energy:.4f} hartree")
print(f"inverse screening length q_s = {q_screen:.4e} bohr^-1")
print(f"screening length = {1 / q_screen:.1f} bohr")
print(f"Fermi / nondegenerate response = {response_ratio:.4f} (ratio)")
print(f"electron energy = {energy:.4f} hartree")
print(f"wave number k = {k:.5f} bohr^-1")
print(f"b = {b:.2f} (dimensionless)")
print(f"F(b) = {F:.4f} (dimensionless)")
print(f"momentum-relaxation rate = {rate:.4e} atomic units")
print(f"momentum-relaxation rate = {rate / time_unit * 1e-12:.4f} ps^-1")
print(f"relaxation time = {time_unit / rate * 1e12:.3f} ps")
print(f"total collision rate = {all_rate:.4e} atomic units")
print(f"total / relaxation rate = {all_rate / rate:.2f} (ratio)")
print(f"mean of 1-cos(theta) = {rate / all_rate:.5f} (dimensionless)")
print("weak-coupling check at k = q_s, phase-shift / Born rate:")
for g in (0.01, -0.01, 0.02, -0.02):
    print(f"  m Z/(kappa q_s) = {g:+.2f}: {weak[g]:.5f} (ratio)")
print(f"example m Z/(kappa q_s) = {coupling:.3f} (dimensionless)")
print("example, phase-shift / Born rate (ratios):")
for e, wave, attractive, repulsive in comparison:
    eta = mass * charge / (kappa * wave)
    print(f"  E = {e:.3f} hartree, m Z/(kappa k) = {eta:.3f}: "
          f"attractive {attractive:.3f}, repulsive {repulsive:.3f}, "
          f"Born rate {born_rate(wave):.3e} atomic units")
print("all assertions hold")
```

Printed output:

```
effective mass = 0.25 electron masses
dielectric constant = 12.0 (dimensionless)
dopant charge Z = 1 elementary charge
dopant and electron density = 1.50e-08 bohr^-3
thermal energy = 0.0010 hartree
inverse screening length q_s = 3.9633e-03 bohr^-1
screening length = 252.3 bohr
Fermi / nondegenerate response = 0.9896 (ratio)
electron energy = 0.0040 hartree
wave number k = 0.04472 bohr^-1
b = 509.30 (dimensionless)
F(b) = 5.2370 (dimensionless)
momentum-relaxation rate = 9.5804e-06 atomic units
momentum-relaxation rate = 0.3961 ps^-1
relaxation time = 2.525 ps
total collision rate = 4.6493e-04 atomic units
total / relaxation rate = 48.53 (ratio)
mean of 1-cos(theta) = 0.02061 (dimensionless)
weak-coupling check at k = q_s, phase-shift / Born rate:
  m Z/(kappa q_s) = +0.01: 1.00805 (ratio)
  m Z/(kappa q_s) = -0.01: 0.99200 (ratio)
  m Z/(kappa q_s) = +0.02: 1.01615 (ratio)
  m Z/(kappa q_s) = -0.02: 0.98405 (ratio)
example m Z/(kappa q_s) = 5.257 (dimensionless)
example, phase-shift / Born rate (ratios):
  E = 0.002 hartree, m Z/(kappa k) = 0.659: attractive 0.956, repulsive 0.766, Born rate 2.353e-05 atomic units
  E = 0.004 hartree, m Z/(kappa k) = 0.466: attractive 0.983, repulsive 0.867, Born rate 9.580e-06 atomic units
  E = 0.008 hartree, m Z/(kappa k) = 0.329: attractive 0.995, repulsive 0.930, Born rate 3.834e-06 atomic units
all assertions hold
```
